# Like-charge attraction of two conducting spheres near contact

## Premises and conventions

I take two rigid, perfectly conducting spheres with radii $a$ and $b$, centre distance $c=a+b+s$ and gap $s>0$. They carry fixed total charges $Q_a$ and $Q_b$. The medium between them has permittivity $\varepsilon_0$ and holds no free charge, no external field acts, and the potential vanishes at infinity. SI units are used, with $k=4\pi\varepsilon_0$. A positive force $F$ means repulsion.

The charges and potentials are related by

$$Q_a=C_{aa}V_a+C_{ab}V_b,\qquad Q_b=C_{ab}V_a+C_{bb}V_b .$$

With $\gamma$ the Euler constant and $\psi$ the digamma function, I abbreviate

$$\alpha=\frac{a}{a+b},\quad \beta=\frac{b}{a+b},\quad K=\frac{k\,ab}{a+b},\quad A=\gamma+\psi(\beta),\quad B=\gamma+\psi(\alpha).$$

Since $\psi$ increases on the positive axis and $\psi(1)=-\gamma$, both $A$ and $B$ are negative.

What I want to prove: at small enough gap, spheres with like charges attract unless

$$\frac{Q_a}{Q_b}=\frac{A}{B}=\frac{\gamma+\psi\!\left(\frac{b}{a+b}\right)}{\gamma+\psi\!\left(\frac{a}{a+b}\right)},$$

and this is the ratio that the spheres acquire on contact. My plan is to get the coefficients $C_{ij}$ from image charges, extract their logarithms together with the derivatives, and then read off the force.

## Step 1: the image charges

I set $V_a=V$ and $V_b=0$. A charge $q_0=kaV$ at the centre of sphere $a$ puts that sphere at potential $V$. Let $q_n$ be the $n$th charge inside sphere $a$, at distance $x_n$ from its centre towards $b$, with $x_0=0$. Its image in sphere $b$ is

$$q_n'=-\frac{b\,q_n}{c-x_n},\qquad\text{at distance } \frac{b^2}{c-x_n}\text{ from the centre of } b .$$

The distance of $q_n'$ from the centre of $a$ is $D_n/(c-x_n)$, where $D_n=c(c-x_n)-b^2$. Imaging $q_n'$ in sphere $a$ therefore gives

$$q_{n+1}=\frac{ab}{D_n}\,q_n,\qquad x_{n+1}=\frac{a^2(c-x_n)}{D_n}.$$

The pair $(q_n,q_n')$ gives zero potential on $b$, and the pair $(q_n',q_{n+1})$ gives zero on $a$. So the whole set satisfies both boundary conditions, provided that it converges.

To solve the recursion I use $p_n=kV/q_n$, so that $p_{n+1}/p_n=D_n/(ab)$. From $c(c-x_{n-1})=D_{n-1}+b^2$ I get

$$c\,x_n=a^2+\frac{a^2b^2}{D_{n-1}},$$

and hence

$$\frac{p_{n+1}}{p_n}=\frac{c^2-b^2-c\,x_n}{ab}=\frac{c^2-a^2-b^2}{ab}-\frac{ab}{D_{n-1}}
=2\cosh U-\frac{p_{n-1}}{p_n},$$

where $U>0$ is defined by

$$\cosh U=\frac{c^2-a^2-b^2}{2ab}.$$

The recursion is now linear, $p_{n+1}+p_{n-1}=2\cosh U\,p_n$. The starting values are $p_0=1/a$ and $p_1=(c^2-b^2)/(a^2b)$. The solution that matches both is

$$p_n=\frac{a\sinh nU+b\sinh (n+1)U}{ab\sinh U}.$$

Indeed, at $n=1$ it gives $(a+2b\cosh U)/(ab)$, which equals the required $p_1$ by the definition of $U$. The $p_n$ grow exponentially, so the image series converges.

For the charges in $b$, I use $c(c-x_n)=ab\,p_{n+1}/p_n+b^2$:

$$-\frac{kV}{q_n'}=\frac{p_n(c-x_n)}{b}=\frac{a\,p_{n+1}+b\,p_n}{c}=\frac{c\,\sinh (n+1)U}{ab\sinh U}.$$

The last equality uses $\sinh(n+2)U+\sinh nU=2\cosh U\sinh(n+1)U$ and $a^2+b^2+2ab\cosh U=c^2$.

By Gauss's law, the charge of each sphere is the sum of the images inside it. Exchanging the roles of the spheres gives $C_{bb}$. Thus

$$C_{aa}=k\,ab\sinh U\sum_{n=0}^{\infty}\frac{1}{a\sinh nU+b\sinh(n+1)U},$$

$$C_{bb}=k\,ab\sinh U\sum_{n=0}^{\infty}\frac{1}{b\sinh nU+a\sinh(n+1)U},$$

$$C_{ab}=-\frac{k\,ab}{c}\sinh U\sum_{n=1}^{\infty}\frac{1}{\sinh nU}.$$

## Step 2: one sum for all three coefficients

I expand $\sinh(n+1)U$ in the first denominator and define $v$ by $c\sinh v=b\sinh U$ and $c\cosh v=a+b\cosh U$. These two definitions are compatible, because $(a+b\cosh U)^2-b^2\sinh^2U=c^2$. Then

$$a\sinh nU+b\sinh(n+1)U=c\,\sinh(nU+v).$$

All three coefficients therefore come from the one function

$$S(U,x)=\sum_{n=0}^{\infty}\frac{U}{\sinh[(n+x)U]},\qquad 0<x\le 1,$$

with a common prefactor $P=k\,(ab/c)\,(\sinh U)/U$:

$$C_{aa}=P\,S(U,x_a),\qquad C_{bb}=P\,S(U,x_b),\qquad C_{ab}=-P\,S(U,1).$$

Here $x_a=v/U$, and $x_b$ follows from it by exchanging $a$ and $b$. Because $c$ is an even smooth function of $U$, the quantity $v$ is odd in $U$. So $x_a$, $x_b$ and $P$ are even and smooth, and as $U\to0$

$$x_a=\beta+O(U^2),\qquad x_b=\alpha+O(U^2),\qquad P=K+O(U^2).$$

## Step 3: the logarithm and its derivative

I need the derivative of $S$ as well as $S$ itself, since the force contains it. An asymptotic formula can't be differentiated without further argument, so I treat the derivative first. Term by term,

$$U\frac{\partial S}{\partial U}=U\sum_{n=0}^{\infty}f\big((n+x)U\big),\qquad f(t)=\frac{\sinh t-t\cosh t}{\sinh^2t}=\frac{d}{dt}\,\frac{t}{\sinh t}.$$

The function $f$ is smooth down to $t=0$ and decays exponentially. The sum is a Riemann sum with one point in each cell $[nU,(n+1)U]$. In each cell its error is at most $U$ times the variation of $f$ there, so the total error is at most $U$ times the total variation of $f$. Therefore

$$U\frac{\partial S}{\partial U}=\int_0^\infty f(t)\,dt+O(U)=\left[\frac{t}{\sinh t}\right]_0^\infty+O(U)=-1+O(U),$$

uniformly in $x$. Dividing by $U$ and integrating gives $S=-\ln U+g(x)+O(U)$ with some function $g$.

To find $g(1)$, I subtract the known series $\sum_{n\ge1}e^{-nU}/n=-\ln(1-e^{-U})$, which behaves as $-\ln U$. The remainder is again a Riemann sum and tends to

$$\int_0^\infty\left(\frac1{\sinh t}-\frac{e^{-t}}{t}\right)dt=\lim_{\epsilon\to0}\left[\ln\frac2\epsilon+\gamma+\ln\epsilon\right]=\ln2+\gamma .$$

So $g(1)=\ln 2+\gamma$.

For other $x$, I compare with $x=1$. The function $t^2\cosh t/\sinh^2t$ is bounded on the positive axis, so by the mean value theorem the $n$th term of $S(U,x)-S(U,1)$ is at most a constant times $1/(n+x)^2$. This bound is summable and independent of $U$. Dominated convergence then allows the limit inside the sum:

$$g(x)-g(1)=\sum_{n=0}^{\infty}\left(\frac1{n+x}-\frac1{n+1}\right)=-\gamma-\psi(x).$$

The result is

$$S(U,x)=\ln\frac2U-\psi(x)+O(U).$$

With $L=\ln(2/U)+\gamma$, the coefficients near contact are

$$C_{aa}=K(L-A)+O(U),\qquad C_{bb}=K(L-B)+O(U),\qquad C_{ab}=-KL+O(U).$$

For the total derivatives, two more contributions have to be bounded. The same bound as above shows that $\partial S/\partial x$ stays finite, while $dx_a/dU$ and $dx_b/dU$ are $O(U)$. The derivative of the prefactor is $dP/dU=O(U)$ and multiplies $S=O(L)$. After multiplication by $U$ these contributions are $O(U^2)$ and $O(U^2L)$, so

$$U\frac{dC_{aa}}{dU}=-K+O(U),\qquad U\frac{dC_{bb}}{dU}=-K+O(U),\qquad U\frac{dC_{ab}}{dU}=K+O(U).$$

## Step 4: the force at fixed charge

Let $\mathbf C$ be the symmetric matrix of the coefficients, and $\mathbf Q$, $\mathbf V$ the columns of charges and potentials. The energy is $W=\tfrac12\mathbf Q^{T}\mathbf C^{-1}\mathbf Q$. At fixed $\mathbf Q$, the derivative of the inverse matrix gives

$$F=-\frac{dW}{ds}=\frac12\,\mathbf Q^{T}\mathbf C^{-1}\frac{d\mathbf C}{ds}\mathbf C^{-1}\mathbf Q=\frac12\,\mathbf V^{T}\frac{d\mathbf C}{ds}\mathbf V .$$

I now need $dU/ds$. The definition of $U$ gives

$$\cosh U-1=\frac{s\,[2(a+b)+s]}{2ab},\qquad \frac{dU}{ds}=\frac{c}{ab\sinh U}.$$

Hence $U^2=\dfrac{2(a+b)s}{ab}\,[1+O(s)]$, and

$$\frac1U\frac{dU}{ds}=\frac1{2s}\,[1+O(s)].$$

Inserting the derivatives from Step 3, I find that the leading terms combine into a perfect square:

$$F=-\frac{K}{4s}\Big[(V_a-V_b)^2+O\big(U(V_a^2+V_b^2)\big)\Big].$$

The potential difference follows by inverting the linear relation:

$$V_a-V_b=\frac{Q_a(C_{bb}+C_{ab})-Q_b(C_{aa}+C_{ab})}{C_{aa}C_{bb}-C_{ab}^2}.$$

In the sums $C_{aa}+C_{ab}=-KA+O(U)$ and $C_{bb}+C_{ab}=-KB+O(U)$ the logarithm cancels. In the determinant the square of the logarithm cancels, and one power is left:

$$C_{aa}C_{bb}-C_{ab}^2=K^2\,[AB-(A+B)L]+O(UL).$$

Since $A+B<0$, the bracket is positive and grows like $L$. Therefore

$$V_a-V_b=\frac{AQ_b-BQ_a+O(U)}{K\,[AB-(A+B)L]}\,[1+O(U)].$$

At fixed charges $V_a$ and $V_b$ stay bounded, because the elements of $\mathbf C$ are $O(L)$ and the determinant grows like $L$. For $AQ_b\ne BQ_a$ the square $(V_a-V_b)^2$ is of order $1/L^2$. The error term in the force is $O(U)$, and $UL^2\to0$, so the square dominates:

$$\boxed{F\simeq-\frac{(AQ_b-BQ_a)^2}{4Ks\,[AB-(A+B)L]^2},\qquad L\simeq\gamma+\frac12\ln\frac{2ab}{(a+b)s}}$$

where $\simeq$ means that the ratio of the two sides of the force formula tends to 1 as $s\to0$, and for $L$ that the difference tends to 0.

The force is negative for every pair of charges with $AQ_b\neq BQ_a$, so such spheres attract once the gap is small enough. Like charges are included. Since $A$ and $B$ have the same sign, the excepted ratio $Q_a/Q_b=A/B$ is positive and itself belongs to like charges.

## Step 5: the excepted ratio is the contact ratio

I define the contact charges as the limit $s\to0$ for spheres held at a common potential $V$. Then

$$Q_a=(C_{aa}+C_{ab})V\to-KAV,\qquad Q_b=(C_{bb}+C_{ab})V\to-KBV,$$

and the ratio is $A/B$, the excepted one.

It remains to show that this is a true exception, because so far I know that the leading term vanishes there, and not what the remaining force does. An energy comparison settles it. I take $V>0$ and a small gap $s_0$, with both spheres at potential $V$.

1. By the maximum principle the potential outside lies between 0 and $V$. So it can't increase outwards at either surface, and the surface charge is nowhere negative.
2. I freeze these surface charges and move the spheres apart to a gap $s>s_0$. Every point of one sphere lies beyond every point of the other along the axis, so each mutual distance grows. The mutual energy falls and the self-energies stay the same.
3. I let the charges relax on each sphere. By Thomson's theorem, the equilibrium distribution has the lowest energy for given total charges, so the energy doesn't rise.

Hence the energy at gap $s$, with the charges that belong to $s_0$, lies below $\tfrac12(Q_a+Q_b)V$. Letting $s_0\to0$ at fixed $s$, I obtain for the contact charges

$$W(s)\le W_0,\qquad W_0=-\tfrac12K(A+B)V^2 .$$

I also need $W(s)\to W_0$ as $s\to0$ at these fixed charges. The numerator of $V_a-V_b$ is then $O(U)$, so $L\,(V_a-V_b)\to0$. From $Q_a=(C_{aa}+C_{ab})V_a-C_{ab}(V_a-V_b)$ it follows that $V_a\to V$, and with it $V_b\to V$. The energy $\tfrac12(Q_aV_a+Q_bV_b)$ then tends to $W_0$.

If the force were attractive at all gaps below some $s_1$, then $W$ would increase strictly from its limit $W_0$, in contradiction to $W(s)\le W_0$. So at the contact ratio there is no range of gaps, reaching down to contact, in which the spheres attract throughout. This completes the proof of the "unless".

## Step 6: a large sphere and a small one

For $a\gg b$ the parameter $\beta$ is small and $\alpha=1-\beta$. From $\psi(\beta)=\psi(1+\beta)-1/\beta$ and $\psi'(1)=\pi^2/6$,

$$A=-\frac1\beta+O(\beta),\qquad B=-\frac{\pi^2}{6}\beta+O(\beta^2).$$

With $\beta\simeq b/a$ the excepted ratio becomes

$$\frac{Q_a}{Q_b}=\frac AB\simeq\frac{6}{\pi^2\beta^2}\simeq\frac{6a^2}{\pi^2b^2}.$$

## Illustration: two metal particles in a process gas

I model two metal particles in a process gas as rigid, perfectly conducting spheres, and the gas as a charge-free medium of permittivity $\varepsilon_0$. The radii are $a=$ 10000 nm and $b=$ 5000 nm, the gap is $s=$ 10 nm, and each particle carries 600 positive elementary charges, treated as continuous charge.

The constants are $A=$ −2.555 and $B=$ −0.7410, so the contact ratio is $A/B=$ 3.448. The charge ratio here is 1, and attraction is expected at small gap. The definition of $U$ gives $U=$ 0.0775, hence $L=$ 3.83. With $K=$ 3.71 × 10⁻¹⁶ F, the near-contact formulas yield

$$V_a-V_b\simeq\frac{(A-B)\,Q}{K[AB-(A+B)L]},\qquad F\simeq-\frac{K(V_a-V_b)^2}{4s},$$

that is, $V_a-V_b=$ −0.0324 V and $F=$ −9.73 × 10⁻¹² N. The minus sign of $F$ means attraction.

As a check I sum the series of Step 1 up to $n=$ 300 and differentiate the energy by a centred difference, with the gap changed by the fraction 0.01 up and down. This gives $F=$ −9.47 × 10⁻¹² N. The near-contact value differs from it by 2.7 percent.

When I keep $Q_b$ and raise $Q_a$ to the contact ratio, which is 2069 elementary charges, the same summation gives $F=$ 8.06 × 10⁻¹³ N. This force is positive: at this gap the model particles with equal charges attract, and those with the contact ratio repel.